# Sign rule for temperature drift when an absorbing layer grows

A growing film changes the wafer temperature at fixed heater temperature when it shifts the balance between the radiation that the wafer takes in and the radiation that it gives off. The sign of the drift follows from one spectral comparison: the heater's blackbody flux against twice the wafer's.

## Premises and general rule

A wafer at uniform temperature $T_w$ faces a black heater at $T_h$ on one side and black walls on the other. The walls are cold enough that their emission is set to zero. Radiation is the sole heat path, and $T_h$ is held fixed.

Let $B(E,T)$ be the hemispherical blackbody flux per unit photon energy $E$,

$$B(E,T)=\frac{2\pi E^3}{h^3c^2}\,\frac{1}{e^{E/k_BT}-1}.$$

Let $a(E)$ be the hemispherical absorptance, equal for both faces. A nonreflecting wafer meets this condition even with a film on one face, because a ray is attenuated by the same factor in either direction. By Kirchhoff's law each face emits $aB(E,T_w)$. The wafer absorbs from one side and emits from two, so

$$\int a\,[B(T_h)-2B(T_w)]\,dE=0 .$$

Now add $da(E)$ on both faces, with $a$ and $da$ independent of temperature. To first order,

$$dT=\frac{\int da\,[B(T_h)-2B(T_w)]\,dE}{2\int a\,\dfrac{\partial B}{\partial T}(T_w)\,dE}.$$

The denominator is positive, so the numerator sets the sign. Absorption added where $B(T_h)>2B(T_w)$ heats the wafer, and absorption added where $B(T_h)<2B(T_w)$ cools it. If $da=\epsilon a$ with the same $\epsilon$ at every photon energy, the numerator is $\epsilon$ times the original balance, and $dT=0$.

The sign rule also holds for finite changes. The new net heating, $\int(a+da)[B(T_h)-2B(T)]\,dE$, falls steadily as $T$ rises. At the old wafer temperature it equals the numerator above. If that number is positive, the new balance lies at a higher temperature; if it is negative, at a lower one.

## Why two bands are the minimum

With a single narrow band, balance requires $B(T_h)=2B(T_w)$ in that band, whatever the absorptance. No change of $a$ can then move the temperature. Two bands are the smallest model with a drift.

Take two narrow bands of equal width in photon energy, centred at $E_1$ and $2E_1$, with absorptances $a_1$ and $a_2$. Elsewhere the absorptance is zero. For a model of a Ge film on lightly doped Si at 700 K, the assumed value $E_1=$ 0.45 eV puts the upper band at 0.900 eV. This lies between the direct gap of Ge, 0.8 eV at room temperature (compiled value, Waroquiers 2013), and the fundamental gap of Si, 1.12 eV at 300 K (compiled value, Wing 2021). These gaps serve to place the band; the absorptances at growth temperature are assumed parameters. Before growth they are $a_1=$ 0.1 and $a_2=$ 0.05.

Define the photon occupation of the lower band,

$$n(T)=\frac{1}{e^{E_1/k_BT}-1}.$$

Since $e^{E_1/k_BT}=1+1/n$, the occupation at $2E_1$ is $n^2/(1+2n)$. The factor $E^3$ is eight times larger in the upper band. After division by a common factor, the two band fluxes are

$$b_1=n,\qquad b_2=\frac{8n^2}{1+2n}.$$

## Closed-form solution

Write $r=a_2/a_1$ and $n_h=n(T_h)$, $n_w=n(T_w)$. Dividing the balance by $2a_1$ gives

$$n_w+\frac{8r\,n_w^2}{1+2n_w}=g,\qquad g=\frac12\left(n_h+\frac{8r\,n_h^2}{1+2n_h}\right).$$

This is the quadratic $(2+8r)n_w^2+(1-2g)n_w-g=0$. Its positive root and the wafer temperature are

$$n_w=\frac{2g-1+\sqrt{(1+2g)^2+32rg}}{4+16r},\qquad T_w=\frac{E_1}{k_B\ln(1+1/n_w)}.$$

The absorptances enter through their ratio $r$ alone. A proportional change leaves $r$, and hence $T_w$, unchanged for any finite size of the change.

The same root gives the heater temperature that holds the bare wafer at 700 K: replace $g$ by $2[n_w+8rn_w^2/(1+2n_w)]$ and read the root as $n_h$. The result is $T_h=$ 771.38 K, which stays fixed from here on.

## The sign rule in two bands

Let $D_j=b_j(T_h)-2b_j(T_w)$. The initial balance says $a_1D_1=-a_2D_2$, so the general numerator becomes

$$da_1D_1+da_2D_2=a_2D_2\left(\frac{da_2}{a_2}-\frac{da_1}{a_1}\right).$$

Here $D_2>0$. To see this, note that balance requires $T_h>T_w$, and that the ratio

$$\frac{B(E,T_h)}{B(E,T_w)}=\frac{e^{E/k_BT_w}-1}{e^{E/k_BT_h}-1}$$

then rises with $E$. The two $D_j$ have opposite signs, so the positive one belongs to the upper band. **The wafer heats when the upper band gains the larger relative share of absorptance.**

With $b_1'=1$ and $b_2'=16n_w(1+n_w)/(1+2n_w)^2$ as derivatives with respect to $n$, the first-order drift is

$$dT=\frac{da_1D_1+da_2D_2}{2\,(a_1b_1'+a_2b_2')\,\dfrac{dn_w}{dT}},\qquad \frac{dn_w}{dT}=\frac{E_1}{k_BT_w^2}\,n_w(1+n_w).$$

This is the general formula with each integral replaced by a sum over two bands.

## Numbers

The table uses an assumed added absorptance of 0.02 and compares the first-order formula with the closed-form solution.

| Added absorption | $da_1$ | $da_2$ | First-order drift (K) | Closed-form drift (K) |
|---|---|---|---|---|
| Upper band | 0 | 0.02 | 0.0849 | 0.0848 |
| Lower band | 0.02 | 0 | −0.0425 | −0.0354 |
| Equal in both bands | 0.02 | 0.02 | 0.0425 | 0.0354 |
| Proportional to $a$ | 0.02 | 0.0100 | 0 | 0 |

The third row separates two meanings of a "gray" change. Equal additions in both bands are spectrally flat, but they raise the smaller absorptance $a_2$ by the larger fraction, so the wafer heats. Freedom from drift requires equal fractional changes.

Now let the model film add an assumed 0.4 in the upper band and nothing in the lower one. The closed form gives a drift of 1.63 K. To cancel it, the film would also have to add $da_1=a_1\,da_2/a_2=$ 0.800 in the lower band.

## Applying the rule to a spectrum

As $E\to0$, the flux ratio above tends to $T_h/T_w$, and it grows without bound at large $E$. For $T_w<T_h<2T_w$ it therefore passes through 2 at one photon energy $E^*$, defined by

$$e^{E^*/k_BT_w}-1=2\left(e^{E^*/k_BT_h}-1\right).$$

For the two model temperatures, $E^*=$ 0.4515 eV, between the two bands. Positive $da$ confined above $E^*$ heats the wafer; positive $da$ confined below $E^*$ cools it. If a film adds absorption on both sides of $E^*$, the integral of $da\,[B(T_h)-2B(T_w)]$ decides.

To apply this to a growth step:

1. Take $T_h$ and $T_w$ before growth and find $E^*$.
2. Obtain the change of absorptance $da(E)$ for the wafer with its film.
3. Weight $da(E)$ by $B(T_h)-2B(T_w)$ and integrate. The sign of the integral is the sign of the drift.

If the bare wafer's absorptance itself varies with temperature, the first-order denominator becomes

$$2\int a\,\frac{\partial B}{\partial T}(T_w)\,dE-\int\frac{\partial a}{\partial T}\,[B(T_h)-2B(T_w)]\,dE .$$

The first-order sign rule then holds as long as this expression is positive.